# Tetragonal distortion of cubic zirconia from a strain-renormalised quartic expansion: test program

```python
"""Tetragonal distortion of a fluorite dioxide by its X-point oxygen mode.

Result under test, per formula unit of volume Omega = a0^3/4:
  E = k u^2/2 + b u^4/4 + u^2 [gperp (exx+eyy) + gpar ezz]/2 + elastic energy
  b_free = b - I - T
  I = (gpar + 2 gperp)^2 / (18 Omega K),  T = (gpar - gperp)^2 / (3 Omega (C11-C12))
  u^2 = -k/b_free,  energy change = -k^2/(4 b_free)   (leading order in k)
u: oxygen displacement, columns alternately up and down; e: linear strains;
k, b: force constant and quartic coefficient at fixed cell; g = dk/de;
C11, C12, K: elastic constants and bulk modulus of the cubic crystal.
Lattice model: point ions +4 and -2, and a repulsion B exp((r0-r)/rho) on
nearest cation-oxygen bonds, with B fixed by zero pressure at a0.
Internal units: length a0, energy e^2/(4 pi eps0 a0).
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space
from scipy.special import erfc, k0, zeta

A0 = 510e-12
E_UNIT = sc.e**2 / (4 * np.pi * sc.epsilon_0 * A0)
FORCE_CONST = E_UNIT / A0**2
QUARTIC = E_UNIT / A0**4
OMEGA = 0.25
R0 = np.sqrt(3) / 4
ALPHA = 3.0

cations = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
ox_index = np.array(list(itertools.product((0, 1), repeat=3)))
sites = np.vstack([cations, ox_index / 2 + 0.25])
charge = np.array([4.0] * 4 + [-2.0] * 8)
images = np.array(list(itertools.product(range(-2, 3), repeat=3)), float)
home = int(np.argmin((images**2).sum(1)))
waves = np.array([m for m in itertools.product(range(-6, 7), repeat=3)
                  if m > (0, 0, 0) and sum(c * c for c in m) <= 38], float)

# nearest-neighbour bonds, listed once in the undistorted lattice
bonds = [(i, j, n) for i in range(4) for j in range(4, 12) for n in images
         if abs(np.linalg.norm(sites[j] + n - sites[i]) - R0) < 1e-6]
bond_cat = np.array([t[0] for t in bonds])
bond_ox = np.array([t[1] for t in bonds])
bond_img = np.array([t[2] for t in bonds])
assert len(bonds) == 32

# the three arms of the oxygen mode
arms = np.zeros((3, 12, 3))
for axis in range(3):
    others = [c for c in range(3) if c != axis]
    arms[axis, 4:, axis] = (-1.0) ** ox_index[:, others].sum(1)
STILL = np.zeros((12, 3))


def coulomb(cell, pos, want_grad=False):
    """Ewald energy of the twelve-ion cell and, on request, its gradient."""
    vec = pos[:, None, None, :] - pos[None, :, None, :] + images @ cell
    dist = np.sqrt((vec**2).sum(-1))
    dist[np.arange(12), np.arange(12), home] = np.inf
    screened = erfc(ALPHA * dist) / dist
    rec = 2 * np.pi * waves @ np.linalg.inv(cell).T
    g2 = (rec**2).sum(1)
    weight = 4 * np.pi / np.linalg.det(cell) * np.exp(-g2 / (4 * ALPHA**2)) / g2
    phase = np.exp(1j * pos @ rec.T)
    struct = charge @ phase
    value = (0.5 * charge @ screened.sum(2) @ charge
             + weight @ np.abs(struct)**2
             - ALPHA / np.sqrt(np.pi) * (charge**2).sum())
    if not want_grad:
        return value, None
    slope = -(screened / dist + 2 * ALPHA / np.sqrt(np.pi)
              * np.exp(-(ALPHA * dist)**2) / dist) / dist
    pair = (slope[..., None] * vec).sum(2)
    grad = charge[:, None] * np.einsum('j,ijk->ik', charge, pair)
    grad -= 2 * charge[:, None] * ((np.imag(np.conj(struct) * phase) * weight) @ rec)
    return value, grad


MADELUNG = coulomb(np.eye(3), sites)[0]      # energy of the cubic cell


def make_model(rho):
    """Energy per formula unit as a function of strain and displacements."""
    strength = -MADELUNG * rho / (len(bonds) * R0)

    def energy(strain, disp, want_grad=False):
        strain = np.asarray(strain, float)
        cell = np.eye(3) + (np.diag(strain) if strain.ndim == 1 else strain)
        pos = sites @ cell + disp
        value, grad = coulomb(cell, pos, want_grad)
        vec = pos[bond_ox] + bond_img @ cell - pos[bond_cat]
        length = np.sqrt((vec**2).sum(1))
        repulsion = strength * np.exp((R0 - length) / rho)
        value += repulsion.sum()
        if not want_grad:
            return value / 4
        pull = (-repulsion / rho / length)[:, None] * vec
        np.add.at(grad, bond_ox, pull)
        np.add.at(grad, bond_cat, -pull)
        return value / 4, grad / 4
    return energy


def d1(f, h):
    return (8 * (f(h) - f(-h)) - (f(2 * h) - f(-2 * h))) / (12 * h)


def d2(f, h):
    return (16 * (f(h) + f(-h)) - f(2 * h) - f(-2 * h) - 30 * f(0.0)) / (12 * h * h)


def even_series(f, points, h=0.006):
    """Coefficients of x^2, x^4, ... of an even function."""
    n = np.arange(1, points + 1)
    rise = np.array([f(h * m) for m in n]) - f(0.0)
    matrix = n[:, None].astype(float) ** (2 * n[None, :])
    return np.linalg.solve(matrix, rise) / h ** (2.0 * n)


def gradient(f, x, h=1e-3):
    return np.array([d1(lambda s: f(x + s * row), h) for row in np.eye(len(x))])


def landau(energy):
    """Expansion coefficients from derivatives of the lattice energy."""
    def curve(strain):
        return even_series(lambda s: energy(strain, s * arms[2]), 4)
    p = {}
    c = curve((0, 0, 0))
    p['k'], p['b'] = 2 * c[0], 4 * c[1]
    p['gpar'] = d1(lambda e: 2 * curve((0, 0, e))[0], 2e-3)
    p['gperp'] = d1(lambda e: 2 * curve((e, 0, 0))[0], 2e-3)
    uni = d2(lambda e: energy((e, 0, 0), STILL), 2e-3)
    bi = d2(lambda e: energy((e, e, 0), STILL), 2e-3)
    p['C11'], p['C12'] = uni / OMEGA, (bi / 2 - uni) / OMEGA
    p['K'] = (p['C11'] + 2 * p['C12']) / 3
    p['gvol'] = p['gpar'] + 2 * p['gperp']
    p['gtet'] = p['gpar'] - p['gperp']
    p['I'] = p['gvol']**2 / (18 * OMEGA * p['K'])
    p['T'] = p['gtet']**2 / (3 * OMEGA * (p['C11'] - p['C12']))
    p['bfree'] = p['b'] - p['I'] - p['T']
    return p


def predict(p):
    """Leading-order amplitude squared, volume strain, ezz-exx, energy."""
    u2 = -p['k'] / p['bfree']
    return np.array([u2, -p['gvol'] * u2 / (6 * OMEGA * p['K']),
                     -p['gtet'] * u2 / (2 * OMEGA * (p['C11'] - p['C12'])),
                     -p['k']**2 / (4 * p['bfree'])])


def full_minimum(energy, p):
    """Newton search over amplitude, exx = eyy and ezz, no expansion used."""
    def f(x):
        return energy((x[1], x[1], x[2]), x[0] * arms[2])
    u2, vol, tet, _ = predict(p)
    x = np.array([np.sqrt(u2), (vol - tet) / 3, (vol + 2 * tet) / 3])
    for _ in range(7):
        hess = np.array([(gradient(f, x + 1e-4 * r) - gradient(f, x - 1e-4 * r)) / 2e-4
                         for r in np.eye(3)])
        x = x - np.linalg.solve(hess, gradient(f, x))
    assert np.abs(gradient(f, x)).max() < 1e-6
    assert np.linalg.eigvalsh((hess + hess.T) / 2).min() > 0 and x[0] > 1e-3
    gain = f(x) - f(np.zeros(3))
    return x, np.array([x[0]**2, 2 * x[1] + x[2], x[2] - x[1], gain])


# ---- the force constant against a column sum of alternating dipoles ----
dipole_sum = 4 * zeta(3)
for cx, cy in itertools.product(range(-4, 5), repeat=2):
    if (cx, cy) != (0, 0):
        n = np.arange(1, 8)
        dipole_sum -= ((-1) ** (cx + cy) * 16 * np.pi**2
                       * (n**2 * k0(2 * np.pi * n * np.hypot(cx, cy))).sum())
phi1 = MADELUNG / 4 / (8 * R0)               # bond slope at zero pressure
critical = 2 + 0.75 * 32 * dipole_sum * R0 / abs(phi1)

rhos = [36.00e-12 / A0, 36.02e-12 / A0, 36.10e-12 / A0]
models = [make_model(r) for r in rhos]
params = [landau(m) for m in models]
for rho, p in zip(rhos, params):
    repulsive = 2 * 4 / 3 * (-phi1 / rho + 2 * phi1 / R0)
    dipolar = -2 * 32 * dipole_sum
    assert abs(repulsive + dipolar - p['k']) < 1e-5 * repulsive
    assert p['k'] < 0 < p['bfree'] and p['C11'] > p['C12'] and p['K'] > 0

# ---- leading-order laws against full minimisation, extrapolated to k = 0 ----
minima = [full_minimum(m, p) for m, p in zip(models, params)]
ratios = [found[1] / predict(p) for found, p in zip(minima, params)]
ka, kb = params[0]['k'], params[1]['k']
limit = (ratios[0] * kb - ratios[1] * ka) / (kb - ka)
assert np.abs(limit - 1).max() < 0.01, limit

# ---- worked example: the last model ----
energy, p = models[2], params[2]
x_min, found = minima[2]
zero = np.zeros(3)
assert abs(d1(lambda e: energy((e, 0, 0), STILL), 1e-3)) < 1e-7

# one internal coordinate only: all forces lie along the arm
state = x_min[0] * arms[2] + 0.01 * arms[2]
strain = (x_min[1], x_min[1], x_min[2])
force = energy(strain, state, True)[1]
along = (force * arms[2]).sum()
assert np.abs(force - along / 8 * arms[2]).max() < 1e-8 < abs(along)
slope = d1(lambda s: energy(strain, state + s * arms[2]), 1e-3)
assert abs(slope - along) < 1e-5 * abs(along)

elastic = OMEGA * (p['C12'] * np.ones((3, 3)) + (p['C11'] - p['C12']) * np.eye(3))


def strain_relaxed(disp, free, base=zero):
    """Energy minimised over the strain directions in the rows of free."""
    x = np.zeros(len(free))

    def f(y):
        return energy(base + y @ free, disp)
    for _ in range(4):
        x = x - np.linalg.solve(free @ elastic @ free.T, gradient(f, x))
    return f(x)


ALL, NORMAL = np.eye(3), np.array([[0.0, 0.0, 1.0]])
b_free_num = 4 * even_series(lambda s: strain_relaxed(s * arms[2], ALL), 3)[1]
assert abs(b_free_num / p['bfree'] - 1) < 0.01

# film: in-plane edges held, normal strain free
b_film = p['b'] - p['gpar']**2 / (2 * OMEGA * p['C11'])
b_film_num = 4 * even_series(lambda s: strain_relaxed(s * arms[2], NORMAL), 3)[1]
assert abs(b_film_num / b_film - 1) < 0.01
misfit_slope = 2 * (p['gperp'] - p['gpar'] * p['C12'] / p['C11'])


def film_k(misfit):
    base = np.array([misfit, misfit, 0.0])
    return 2 * even_series(lambda s: strain_relaxed(s * arms[2], NORMAL, base), 3)[0]


misfit_num = (film_k(1e-3) - film_k(-1e-3)) / 2e-3
assert abs(misfit_num - misfit_slope) < 0.01 * (abs(p['gpar']) + abs(p['gperp']))

# ---- two equal arms: strain part, then the ions they drive ----
pair = arms[0] + arms[2]
d_clamped = 2 * even_series(lambda s: energy(zero, s * pair), 4)[1] - p['b']
two_num = even_series(lambda s: strain_relaxed(s * pair, ALL), 3)[1]
d_strain = d_clamped - p['I'] + p['T'] / 2
assert abs(two_num / ((p['bfree'] + d_strain) / 2) - 1) < 0.01
shear = np.array([[0, 0, 1.0], [0, 0, 0], [1.0, 0, 0]])
shear_pull = d1(lambda e: energy(e * shear, 0.02 * pair), 1e-3)
normal_pull = d1(lambda e: energy((e, e, e), 0.02 * pair), 1e-3)
assert abs(shear_pull) < 1e-5 * abs(normal_pull)

hessian = np.zeros((36, 36))
for c in range(36):
    step = np.zeros(36)
    step[c] = 1e-4
    step = step.reshape(12, 3)
    hessian[c] = (energy(zero, step, True)[1]
                  - energy(zero, -step, True)[1]).ravel() / 2e-4
hessian = (hessian + hessian.T) / 2
shifts = np.array([np.tile(row, 12) for row in np.eye(3)])
rest = null_space(np.vstack([arms.reshape(3, 36), shifts]))
reduced = rest.T @ hessian @ rest
softest_other = np.linalg.eigvalsh(reduced).min() * 4


def ions_relaxed(s):
    y = np.zeros(rest.shape[1])
    for _ in range(14):
        disp = s * pair + (rest @ y).reshape(12, 3)
        pull = rest.T @ energy(zero, disp, True)[1].ravel()
        y = y - np.linalg.solve(reduced, pull)
    assert np.abs(pull).max() < 1e-6
    return energy(zero, s * pair + (rest @ y).reshape(12, 3))


d_ions = 2 * even_series(ions_relaxed, 3)[1] - p['b']
d_total = d_ions - p['I'] + p['T'] / 2

# ---- printed numbers ----
pm = A0 * 1e12
GPa = E_UNIT / A0**3 / 1e9
q22 = QUARTIC / 1e22
zJ = E_UNIT / 1e-21
meV = E_UNIT / sc.e * 1e3
u2, vol, tet, gain = predict(p)
ex, ez = (vol - tet) / 3, (vol + 2 * tet) / 3
print(f"cubic lattice constant a0 = {pm:.1f} pm")
print(f"repulsion range rho = {rhos[2]*pm:.2f} pm")
print(f"bond length r0 = {R0*pm:.2f} pm")
print(f"Coulomb energy per formula unit = {MADELUNG/4*E_UNIT*1e18:.4f} aJ")
print(f"alternating dipole sum S = {dipole_sum:.5f}")
print(f"critical r0/rho = {critical:.4f}; example r0/rho = {R0/rhos[2]:.4f}")
print(f"critical rho = {R0/critical*pm:.3f} pm")
print(f"repulsive part of k = {repulsive*FORCE_CONST:.2f} N/m")
print(f"dipolar part of k = {dipolar*FORCE_CONST:.2f} N/m")
print(f"force constant k = {p['k']*FORCE_CONST:.3f} N/m")
print(f"clamped quartic b = {p['b']*q22:.4f} e22 J/m^4")
print(f"gpar = {p['gpar']*FORCE_CONST:.1f} N/m")
print(f"gperp = {p['gperp']*FORCE_CONST:.1f} N/m")
print(f"C11 = {p['C11']*GPa:.1f} GPa")
print(f"C12 = {p['C12']*GPa:.1f} GPa")
print(f"bulk modulus K = {p['K']*GPa:.1f} GPa")
print(f"volume correction I = {p['I']*q22:.4f} e22 J/m^4")
print(f"tetragonal correction T = {p['T']*q22:.4f} e22 J/m^4")
print(f"free quartic b_free, formula = {p['bfree']*q22:.4f} e22 J/m^4")
print(f"free quartic b_free, relaxed lattice = {b_free_num*q22:.4f} e22 J/m^4")
print(f"ratio b_free/b = {p['bfree']/p['b']:.4f}")
print(f"clamped amplitude, quartic law = {np.sqrt(-p['k']/p['b'])*pm:.2f} pm")
print(f"free amplitude, quartic law = {np.sqrt(u2)*pm:.2f} pm")
print(f"free amplitude, full minimum = {x_min[0]*pm:.2f} pm")
print(f"volume strain, quartic law = {vol*100:.4f} %; full = {found[1]*100:.4f} %")
print(f"ezz-exx, quartic law = {tet*100:.4f} %; full = {found[2]*100:.4f} %")
print(f"c/a, quartic law = {(1+ez)/(1+ex):.5f}")
print(f"c/a, full minimum = {(1+x_min[2])/(1+x_min[1]):.5f}")
print(f"clamped energy change, quartic law = {-p['k']**2/(4*p['b'])*zJ:.4f} zJ")
print(f"free energy change, quartic law = {gain*zJ:.4f} zJ = {gain*meV:.3f} meV")
print(f"free energy change, full minimum = {found[3]*zJ:.4f} zJ = {found[3]*meV:.3f} meV")
print("ratios full/quartic law: u^2, volume strain, ezz-exx, energy")
for rho, q, r in zip(rhos, params, ratios):
    print(f"  rho {rho*pm:.2f} pm, k {q['k']*FORCE_CONST:.3f} N/m: "
          + ", ".join(f"{v:.4f}" for v in r))
print("  extrapolated to k = 0: " + ", ".join(f"{v:.4f}" for v in limit))
print(f"film quartic, formula = {b_film*q22:.4f} e22 J/m^4")
print(f"film quartic, relaxed lattice = {b_film_num*q22:.4f} e22 J/m^4")
print(f"film amplitude at zero misfit = {np.sqrt(-p['k']/b_film)*pm:.2f} pm")
print(f"dk/d(misfit), formula = {misfit_slope*FORCE_CONST:.1f} N/m")
print(f"dk/d(misfit), relaxed lattice = {misfit_num*FORCE_CONST:.1f} N/m")
print(f"arm coupling d, all clamped = {d_clamped*q22:.4f} e22 J/m^4")
print(f"arm coupling d, strain relaxed = {d_strain*q22:.4f} e22 J/m^4")
print(f"arm coupling d, ions relaxed = {d_ions*q22:.4f} e22 J/m^4")
print(f"arm coupling d, both relaxed = {d_total*q22:.4f} e22 J/m^4")
print(f"d - b, both relaxed = {(d_total-p['bfree'])*q22:.4f} e22 J/m^4")
print(f"lowest other force constant (Gamma, X) = {softest_other*FORCE_CONST:.2f} N/m")
print("no test failed")
```

It prints:

```
cubic lattice constant a0 = 510.0 pm
repulsion range rho = 36.10 pm
bond length r0 = 220.84 pm
Coulomb energy per formula unit = -21.0561 aJ
alternating dipole sum S = 5.35358
critical r0/rho = 6.1406; example r0/rho = 6.1174
critical rho = 35.963 pm
repulsive part of k = 592.56 N/m
dipolar part of k = -595.90 N/m
force constant k = -3.343 N/m
clamped quartic b = 4.5778 e22 J/m^4
gpar = -1081.1 N/m
gperp = -234.2 N/m
C11 = 623.4 GPa
C12 = 124.0 GPa
bulk modulus K = 290.5 GPa
volume correction I = 1.3844 e22 J/m^4
tetragonal correction T = 1.4435 e22 J/m^4
free quartic b_free, formula = 1.7499 e22 J/m^4
free quartic b_free, relaxed lattice = 1.7498 e22 J/m^4
ratio b_free/b = 0.3823
clamped amplitude, quartic law = 8.55 pm
free amplitude, quartic law = 13.82 pm
free amplitude, full minimum = 14.08 pm
volume strain, quartic law = 0.5121 %; full = 0.5348 %
ezz-exx, quartic law = 0.4884 %; full = 0.5047 %
c/a, quartic law = 1.00488
c/a, full minimum = 1.00505
clamped energy change, quartic law = -0.0610 zJ
free energy change, quartic law = -0.1597 zJ = -0.997 meV
free energy change, full minimum = -0.1636 zJ = -1.021 meV
ratios full/quartic law: u^2, volume strain, ezz-exx, energy
  rho 36.00 pm, k -0.897 N/m: 1.0100, 1.0118, 1.0090, 1.0066
  rho 36.02 pm, k -1.388 N/m: 1.0155, 1.0183, 1.0139, 1.0103
  rho 36.10 pm, k -3.343 N/m: 1.0373, 1.0443, 1.0333, 1.0245
  extrapolated to k = 0: 1.0000, 0.9999, 1.0000, 1.0000
film quartic, formula = 1.7515 e22 J/m^4
film quartic, relaxed lattice = 1.7514 e22 J/m^4
film amplitude at zero misfit = 13.82 pm
dk/d(misfit), formula = -38.3 N/m
dk/d(misfit), relaxed lattice = -38.3 N/m
arm coupling d, all clamped = 17.3179 e22 J/m^4
arm coupling d, strain relaxed = 16.6552 e22 J/m^4
arm coupling d, ions relaxed = 15.6044 e22 J/m^4
arm coupling d, both relaxed = 14.9417 e22 J/m^4
d - b, both relaxed = 13.1918 e22 J/m^4
lowest other force constant (Gamma, X) = 26.70 N/m
no test failed
```
